**Exact magnons and Bloch's law: numerical tests**

The program tests the one-magnon energy \(\varepsilon(\mathbf q)=S[J(0)-J(\mathbf q)]+h\) and the low-temperature law \(M(T)/M(0)=1-(v/S)\zeta(3/2)(k_BT/4\pi D)^{3/2}\). Here \(S\) is the spin length, \(J(\mathbf q)\) the lattice sum of the exchange, \(h\) the Zeeman energy, \(v\) the volume per site and \(D\) the stiffness. On a six-site spin-1 ring, it asserts that the aligned state has the lowest energy, that each plane-wave flip is an eigenstate, and that these waves exhaust the one-flip sector; the largest residual is about \(3\times10^{-15}\). It also asserts the formula for the two-magnon defect, and that the relative energy shift of a spin-1/2 pair in a cubic box decreases as the box grows. Full-zone integrals for independent magnons agree with Bloch's law within 0.2% for the simple, body-centred and face-centred cubic lattices at \(k_BT=0.02JS\). For the simple cubic example with \(J=1\) meV and \(S=3/2\), the full-zone magnetization loss is 0.154% at 2 K and 5.66% at 20 K. A field of 1 T lowers the loss at 5 K from 0.620% to 0.280%. The thermal tests assume independent magnons and do not measure the effect of their interactions on the magnetization.

## Verification by program

```python
"""
Result under test: in the Heisenberg ferromagnet
    H = -(1/2) sum_{i!=j} J_ij S_i.S_j - h sum_i S_i^z
one spin flip in a plane wave q is an exact eigenstate with excitation energy
    eps(q) = S [J(0) - J(q)] + h,   J(q) = sum_R J(R) cos(q.R),
and independent magnons in a cubic 3D lattice give, at low temperature T and h -> 0,
    M(T)/M(0) = 1 - (v/S) zeta(3/2) (kT / (4 pi D))^(3/2),   eps ~ D q^2.
S: spin length, J: exchange energy per pair, h: Zeeman energy g muB B,
v: volume per site, a: cubic edge, D: spin-wave stiffness, k: Boltzmann constant.
Magnon numbers come from quadrature over the whole Brillouin zone.
"""
import itertools
import numpy as np
import scipy.sparse as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import gamma, zeta
from mpmath import polylog

# ---------- exact spin operators on a ring: 6 sites, spin 1, two exchange ranges
n_ring, s_ring, h_ring = 6, 1.0, 0.2
sz_one = sp.diags([1.0, 0.0, -1.0])
lower_one = sp.csr_matrix(np.sqrt(2.0) * np.diag([1.0, 1.0], -1))


def on_site(op, site):
    left = sp.identity(3**site)
    right = sp.identity(3**(n_ring - site - 1))
    return sp.kron(sp.kron(left, op), right, format="csr")


sz = [on_site(sz_one, i) for i in range(n_ring)]
sm = [on_site(lower_one, i) for i in range(n_ring)]
splus = [m.T.tocsr() for m in sm]
exchange = np.zeros((n_ring, n_ring))
for i in range(n_ring):
    for step, value in ((1, 1.0), (2, 0.3)):
        exchange[i, (i + step) % n_ring] = value
        exchange[i, (i - step) % n_ring] = value
ham = sp.csr_matrix((3**n_ring, 3**n_ring))
for i in range(n_ring):
    ham = ham - h_ring * sz[i]
    for j in range(n_ring):
        if exchange[i, j] != 0:
            dot = sz[i] @ sz[j] + 0.5 * (splus[i] @ sm[j] + sm[i] @ splus[j])
            ham = ham - 0.5 * exchange[i, j] * dot
ferro = np.zeros(3**n_ring)
ferro[0] = 1.0
sites = np.arange(n_ring)


def j_ring(q):
    return np.sum(exchange[0] * np.cos(q * sites))


def eps_ring(q):
    return s_ring * (j_ring(0.0) - j_ring(q)) + h_ring


def wave_lower(q):
    return sum(np.exp(1j * q * i) * sm[i] for i in range(n_ring))


e_ground = -0.5 * n_ring * s_ring**2 * j_ring(0.0) - h_ring * n_ring * s_ring
lowest = np.linalg.eigvalsh(ham.toarray())[0]
assert abs(lowest - e_ground) < 1e-9

# commutator of H with a single lowering operator
comm = ham @ sm[0] - sm[0] @ ham
comm_formula = h_ring * sm[0]
for j in range(1, n_ring):
    comm_formula = comm_formula + exchange[0, j] * (sm[0] @ sz[j] - sz[0] @ sm[j])
assert abs(comm - comm_formula).max() < 1e-10

ring_q = 2 * np.pi * sites / n_ring
sz_total = sum(sz)
worst_residual = 0.0
for q in ring_q:
    state = wave_lower(q) @ ferro / np.sqrt(2 * s_ring * n_ring)
    assert abs(np.vdot(state, state) - 1) < 1e-12
    residual = np.linalg.norm(ham @ state - (e_ground + eps_ring(q)) * state)
    worst_residual = max(worst_residual, residual)
    assert abs(np.vdot(state, sz_total @ state) - (n_ring * s_ring - 1)) < 1e-12
    for j in range(n_ring):
        local = np.vdot(state, sz[j] @ state)
        assert abs(local - (s_ring - 1 / n_ring)) < 1e-12
        if j > 0:
            flip = 0.5 * (splus[0] @ sm[j] + sm[0] @ splus[j])
            corr = np.vdot(state, flip @ state)
            assert abs(corr - 2 * s_ring / n_ring * np.cos(q * j)) < 1e-12
assert worst_residual < 1e-10

# the plane waves exhaust the one-flip sector
sector = np.where(np.abs(sz_total.diagonal() - (n_ring * s_ring - 1)) < 1e-9)[0]
sector_levels = np.linalg.eigvalsh(ham[sector][:, sector].toarray()) - e_ground
wave_levels = np.sort([eps_ring(q) for q in ring_q])
assert len(sector) == n_ring
assert np.allclose(sector_levels, wave_levels, atol=1e-10)


# two magnons: what is left over after adding the single energies
def pair_defect(k, p):
    pair = wave_lower(k) @ (wave_lower(p) @ ferro)
    actual = ham @ pair - (e_ground + eps_ring(k) + eps_ring(p)) * pair
    formula = np.zeros(3**n_ring, complex)
    for i in range(n_ring):
        for j in range(n_ring):
            bracket_k = np.exp(1j * k * i) - np.exp(1j * k * j)
            bracket_p = np.exp(1j * p * i) - np.exp(1j * p * j)
            weight = 0.5 * exchange[i, j] * bracket_k * bracket_p
            formula += weight * (sm[i] @ (sm[j] @ ferro))
    assert np.allclose(actual, formula, atol=1e-9)
    return np.linalg.norm(actual) / np.linalg.norm(pair)


defect_finite = pair_defect(ring_q[1], ring_q[2])
defect_uniform = pair_defect(ring_q[1], 0.0)
assert defect_finite > 0.1 and defect_uniform < 1e-10


# ---------- two spin-1/2 flips in an L^3 box, zero total momentum, J = 1
def pair_shift(size):
    """Largest relative shift of the lowest moving pair from twice eps(q)."""
    points = list(itertools.product(range(size), repeat=3))
    steps = [s for s in itertools.product((-1, 0, 1), repeat=3)
             if sum(map(abs, s)) == 1]

    def wrap(r):
        return tuple(x % size for x in r)

    seps = [r for r in points if r != (0, 0, 0)]
    index = {r: m for m, r in enumerate(seps)}
    matrix = np.zeros((len(seps), len(seps)))
    for r in seps:
        flipped = {(0, 0, 0), r}
        for site in flipped:
            for d in steps:
                if wrap(np.add(site, d)) not in flipped:
                    matrix[index[r], index[r]] += 0.5
        for d in steps:
            for target in (wrap(np.add(r, d)), wrap(np.subtract(r, d))):
                if target in index:
                    matrix[index[target], index[r]] -= 0.5
    # identical flips: separation r and -r are the same state
    columns = []
    for r in seps:
        m, mirror = index[r], index[wrap(np.negative(r))]
        if m <= mirror:
            col = np.zeros(len(seps))
            col[m] = col[mirror] = 1.0
            columns.append(col / np.linalg.norm(col))
    even = np.array(columns).T
    levels = np.linalg.eigvalsh(even.T @ matrix @ even)
    assert abs(levels[0]) < 1e-9
    free_pair = 2 * (2 * 0.5 * (1 - np.cos(2 * np.pi / size)))
    return np.max(np.abs(levels[1:4] / free_pair - 1))


box_sizes = (6, 8, 10)
box_shifts = [pair_shift(size) for size in box_sizes]
assert box_shifts[0] > box_shifts[1] > box_shifts[2]
for size, shift in zip(box_sizes, box_shifts):
    assert 3 < shift * size**3 < 8

# ---------- stiffness D = J S a^2 for the three cubic lattices
cube = list(itertools.product((-1, 0, 1), repeat=3))
neighbours = {
    "sc": np.array([r for r in cube if np.dot(r, r) == 1], float),
    "bcc": np.array([r for r in cube if np.dot(r, r) == 3]) / 2,
    "fcc": np.array([r for r in cube if np.dot(r, r) == 2]) / 2,
}
direction = np.array([0.3, -0.5, 0.8])
direction /= np.linalg.norm(direction)
for vectors in neighbours.values():
    small_q = 0.01
    energy = np.sum(1 - np.cos(vectors @ (small_q * direction)))
    assert abs(energy / small_q**2 - 1) < 1e-4
    assert abs(np.sum(vectors**2) / 6 - 1) < 1e-12


# ---------- magnons per site from the full Brillouin zone
def magnons(bonds, t, gap=0.0, nodes=40):
    """t = kT/(JS), gap = h/(JS); bonds: one of each +-R in primitive vectors."""
    x, w = np.polynomial.legendre.leggauss(nodes)
    u, w = 0.5 * (x + 1), 0.5 * w
    phase = np.concatenate([-np.pi * u**3, np.pi * u**3])
    weight = np.concatenate([1.5 * u**2 * w] * 2)
    dim = len(bonds[0])
    grids = np.meshgrid(*[phase] * dim, indexing="ij", sparse=True)
    weights = np.meshgrid(*[weight] * dim, indexing="ij", sparse=True)
    energy = gap
    for bond in bonds:
        angle = sum(c * g for c, g in zip(bond, grids))
        energy = energy + 4 * np.sin(angle / 2)**2
    occupation = 1 / np.expm1(np.minimum(energy / t, 700.0))
    for factor in weights:
        occupation = occupation * factor
    return occupation.sum()


axes = [(1, 0, 0), (0, 1, 0), (0, 0, 1)]
primitive_bonds = {
    "sc": (axes, 1),
    "bcc": (axes + [(1, 1, 1)], 2),
    "fcc": (axes + [(1, -1, 0), (1, 0, -1), (0, 1, -1)], 4),
}
zeta32, zeta52 = zeta(1.5), zeta(2.5)
bose_integral = quad(lambda y: 2 * y**2 / np.expm1(y**2), 0, 12)[0]
assert abs(bose_integral - gamma(1.5) * zeta32) < 1e-8

lattice_ratio = {}
for name, (bonds, per_cube) in primitive_bonds.items():
    t_low = 0.02
    bloch = zeta32 * (t_low / (4 * np.pi))**1.5 / per_cube
    lattice_ratio[name] = magnons(bonds, t_low) / bloch
    assert abs(lattice_ratio[name] - 1) < 0.01

# two dimensions: logarithmic growth as the gap closes
square, t_square = [(1, 0), (0, 1)], 0.5
growth_2d = (magnons(square, t_square, 1e-4, 200)
             - magnons(square, t_square, 1e-3, 200))
log_2d = t_square / (4 * np.pi) * np.log(10)
assert abs(growth_2d / log_2d - 1) < 0.01

# ---------- worked example: simple cubic, J = 1 meV, S = 3/2
j_mev, spin = 1.0, 1.5
k_mev = const.k / const.e * 1e3
hartree_mev = const.physical_constants["Hartree energy in eV"][0] * 1e3
js = j_mev * spin


def eps_sc(q):
    return spin * j_mev * np.sum(1 - np.cos(neighbours["sc"] @ np.array(q)))


corner = eps_sc([np.pi] * 3)
coefficient = zeta32 / spin * (k_mev / (4 * np.pi * js))**1.5
temperatures = (2.0, 5.0, 10.0, 20.0)
table = []
for temp in temperatures:
    t = k_mev * temp / js
    theta = t / (4 * np.pi)
    full = magnons(axes, t) / spin
    one_term = coefficient * temp**1.5
    two_term = one_term + 0.75 * np.pi * zeta52 * theta**2.5 / spin
    table.append((temp, one_term, two_term, full))
errors = [abs(row[1] / row[3] - 1) for row in table]
assert errors == sorted(errors) and errors[0] < 0.02
assert abs(table[0][2] / table[0][3] - 1) < 1e-3
for row in table:
    assert abs(row[2] - row[3]) < abs(row[1] - row[3])
exponent = np.log(table[1][3] / table[0][3]) / np.log(2.5)
assert 1.5 < exponent < 1.54

# a field of 1 T at 5 K, g = 2
mu_b = const.physical_constants["Bohr magneton"][0] / const.e * 1e3
field_gap = 2 * mu_b * 1.0
t5 = k_mev * 5.0 / js
theta5 = t5 / (4 * np.pi)
fugacity = np.exp(-field_gap / (k_mev * 5.0))
li32 = float(polylog(1.5, fugacity).real)
li52 = float(polylog(2.5, fugacity).real)
field_full = magnons(axes, t5, field_gap / js) / spin
field_one = li32 * theta5**1.5 / spin
field_two = field_one + 0.75 * np.pi * li52 * theta5**2.5 / spin
assert abs(field_two / field_full - 1) < 0.01
assert field_full < table[1][3]

print("RING TEST (6 sites, S = 1, J1 = 1, J2 = 0.3, h = 0.2)")
print(f"ground-state energy, diagonalized: {lowest:.6f}; formula: {e_ground:.6f}")
print(f"largest one-magnon residual: {worst_residual:.1e}")
for m in range(4):
    print(f"magnon energy at q = 2 pi*{m}/6: {eps_ring(ring_q[m]):.4f}")
print(f"relative two-magnon defect, q = 2pi/6 and 4pi/6: {defect_finite:.4f}")
print(f"same with the second magnon at q = 0: {defect_uniform:.1e}")
print("PAIR IN A CUBIC BOX (S = 1/2): relative energy shift")
for size, shift in zip(box_sizes, box_shifts):
    print(f"L = {size}, N = {size**3}: shift {100*shift:.3f} %, "
          f"N*shift {shift*size**3:.2f}")
print("BLOCH LAW TESTS")
print(f"zeta(3/2) = {zeta32:.6f}, zeta(5/2) = {zeta52:.6f}")
print(f"Bose integral = {bose_integral:.6f}")
for name, ratio in lattice_ratio.items():
    print(f"{name}: full zone / Bloch at kT = 0.02 JS: {ratio:.5f}")
print(f"2D, kT = 0.5 JS, gap 1e-3 to 1e-4 JS: growth {growth_2d:.5f}, "
      f"log law {log_2d:.5f}")
print("WORKED EXAMPLE (simple cubic)")
print(f"J = {j_mev:.1f} meV, S = {spin:.1f}, k = {k_mev:.6f} meV/K")
print(f"stiffness D = {js:.3f} meV a^2 = {js/hartree_mev:.4e} hartree a^2")
print(f"energy at q = (0.1 pi/a,0,0): {eps_sc([0.1*np.pi,0,0]):.5f} meV")
print(f"D q^2 at the same q: {js*(0.1*np.pi)**2:.5f} meV")
print(f"energy at (pi/a,0,0): {eps_sc([np.pi,0,0]):.3f} meV")
print(f"energy at (pi/a,pi/a,0): {eps_sc([np.pi,np.pi,0]):.3f} meV")
print(f"energy at (pi/a,pi/a,pi/a): {corner:.3f} meV "
      f"= {corner/hartree_mev:.4e} hartree")
print(f"Bloch coefficient: {coefficient:.4e} K^(-3/2)")
print("magnetization loss 1 - M(T)/M(0), in percent:")
for temp, one, two, full in table:
    print(f"T = {temp:.0f} K: Bloch {100*one:.4f}, two terms {100*two:.4f}, "
          f"full zone {100*full:.4f}")
print(f"local exponent of the full loss, 2 to 5 K: {exponent:.4f}")
print(f"theta = kT/(4 pi J S) at 5 K: {theta5:.6f}")
print(f"Zeeman gap at 1 T, g = 2: {field_gap:.5f} meV")
print(f"gap/kT at 5 K: {field_gap/(k_mev*5):.5f}, Li_3/2: {li32:.5f}")
print(f"loss at 5 K, 1 T: leading {100*field_one:.4f} %, "
      f"two terms {100*field_two:.4f} %")
print(f"loss at 5 K, 1 T, full zone: {100*field_full:.4f} %")
print("done: every assertion held")
```

Running it gives:

```
RING TEST (6 sites, S = 1, J1 = 1, J2 = 0.3, h = 0.2)
ground-state energy, diagonalized: -9.000000; formula: -9.000000
largest one-magnon residual: 3.1e-15
magnon energy at q = 2 pi*0/6: 0.2000
magnon energy at q = 2 pi*1/6: 2.1000
magnon energy at q = 2 pi*2/6: 4.1000
magnon energy at q = 2 pi*3/6: 4.2000
relative two-magnon defect, q = 2pi/6 and 4pi/6: 0.8729
same with the second magnon at q = 0: 2.7e-15
PAIR IN A CUBIC BOX (S = 1/2): relative energy shift
L = 6, N = 216: shift 2.254 %, N*shift 4.87
L = 8, N = 512: shift 1.029 %, N*shift 5.27
L = 10, N = 1000: shift 0.550 %, N*shift 5.50
BLOCH LAW TESTS
zeta(3/2) = 2.612375, zeta(5/2) = 1.341487
Bose integral = 2.315157
sc: full zone / Bloch at kT = 0.02 JS: 1.00196
bcc: full zone / Bloch at kT = 0.02 JS: 1.00149
fcc: full zone / Bloch at kT = 0.02 JS: 1.00109
2D, kT = 0.5 JS, gap 1e-3 to 1e-4 JS: growth 0.09161, log law 0.09162
WORKED EXAMPLE (simple cubic)
J = 1.0 meV, S = 1.5, k = 0.086173 meV/K
stiffness D = 1.500 meV a^2 = 5.5124e-05 hartree a^2
energy at q = (0.1 pi/a,0,0): 0.14683 meV
D q^2 at the same q: 0.14804 meV
energy at (pi/a,0,0): 6.000 meV
energy at (pi/a,pi/a,0): 12.000 meV
energy at (pi/a,pi/a,pi/a): 18.000 meV = 6.6149e-04 hartree
Bloch coefficient: 5.3833e-04 K^(-3/2)
magnetization loss 1 - M(T)/M(0), in percent:
T = 2 K: Bloch 0.1523, two terms 0.1539, full zone 0.1540
T = 5 K: Bloch 0.6019, two terms 0.6185, full zone 0.6202
T = 10 K: Bloch 1.7024, two terms 1.7965, full zone 1.8207
T = 20 K: Bloch 4.8150, two terms 5.3477, full zone 5.6580
local exponent of the full loss, 2 to 5 K: 1.5202
theta = kT/(4 pi J S) at 5 K: 0.022858
Zeeman gap at 1 T, g = 2: 0.11577 meV
gap/kT at 5 K: 0.26869, Li_3/2: 1.15983
loss at 5 K, 1 T: leading 0.2672 %, two terms 0.2786 %
loss at 5 K, 1 T, full zone: 0.2798 %
done: every assertion held
```
